# Longitudinal conductivity with number conservation, and its diffusion pole

**Premises and conventions.** I take electrons of charge $-e$ ($e>0$) in one isotropic parabolic band of mass $m$, with density $n$ and Fermi energy $E_F$. I work in the limit $T\to 0$, and semiclassically: $q\ll k_F$ and $\hbar\omega\ll E_F$. The total field is longitudinal,

$$\mathbf E=\hat{\mathbf x}\,E\,e^{i(qx-\omega t)},\qquad q>0,\ \omega>0,$$

and weak enough for linear response. Collisions have one relaxation time $\tau$ and relax the distribution towards equilibrium at the *local* density. I write $l=v_F\tau$, $u=v_x/v_F$ on the Fermi sphere, and

$$s=1-i\omega\tau,\qquad a=\frac{ql}{s},\qquad g=1-\frac{\arctan a}{a}.$$

Angle brackets denote the average over the Fermi sphere, $\langle F\rangle=\frac12\int_{-1}^{1}F\,du$.

## The kinetic equation

I put $f=f_0+(-\partial f_0/\partial\varepsilon)\,\phi$, where $\phi$ carries the factor $e^{i(qx-\omega t)}$. The force $-eE$ gives the driving term

$$-eE\,v_x\,\frac{\partial f_0}{\partial\varepsilon}=\left(-\frac{\partial f_0}{\partial\varepsilon}\right)eE\,v_x .$$

The target of the collisions is $f_0(\varepsilon-\delta\mu)\approx f_0+(-\partial f_0/\partial\varepsilon)\,\delta\mu$. Its density must equal the actual one. With $N$ the density of states at $E_F$, both spins included, the two density changes are $N\delta\mu$ and $N\langle\phi\rangle$, because $-\partial f_0/\partial\varepsilon$ becomes a delta function at $E_F$. Hence $\delta\mu=\langle\phi\rangle\equiv\bar\phi$, and the linearised Boltzmann equation is

$$-i\omega\phi+iqv_Fu\,\phi+eEv_Fu=-\frac{\phi-\bar\phi}{\tau}.$$

The right side averages to zero, so collisions conserve the number of electrons locally. Multiplying by $\tau$ and solving for $\phi$,

$$\phi=\frac{\bar\phi-eEl\,u}{s\,(1+iau)} .$$

## Three angular averages

The part of $1/(1+iau)$ even in $u$ is $1/(1+a^2u^2)$, so

$$\left\langle\frac{1}{1+iau}\right\rangle=\int_0^1\frac{du}{1+a^2u^2}=\frac{\arctan a}{a}=1-g .$$

For real $\omega$ I have $\mathrm{Re}\,a=ql/(1+\omega^2\tau^2)>0$. The integral is analytic in that half-plane and agrees there with the principal arctangent.

The other two follow from $iau/(1+iau)=1-1/(1+iau)$, used once and then again after multiplication by $u$, with $\langle u\rangle=0$:

$$\left\langle\frac{u}{1+iau}\right\rangle=\frac{g}{ia}=-\frac{ig}{a},\qquad
\left\langle\frac{u^2}{1+iau}\right\rangle=-\frac{1}{ia}\,\frac{g}{ia}=\frac{g}{a^2}.$$

## Fixing the density

Averaging $\phi$ gives a condition on $\bar\phi$:

$$s\bar\phi=(1-g)\bar\phi+\frac{ig}{a}\,eEl .$$

Since $s-1=-i\omega\tau$,

$$(g-i\omega\tau)\,\bar\phi=\frac{ig}{a}\,eEl
\quad\Longrightarrow\quad
\bar\phi=\frac{ig\,eEl}{a\,(g-i\omega\tau)} .$$

## The current

The current density is $j=-eNv_F\langle u\phi\rangle$. Inserting $\phi$ and the averages,

$$j=\frac{eNv_F}{s}\,\frac{g}{a}\left(i\bar\phi+\frac{eEl}{a}\right)
=\frac{e^2Nv_FlE}{s}\,\frac{g}{a^2}\left(1-\frac{g}{g-i\omega\tau}\right).$$

The last bracket is

$$\frac{-i\omega\tau}{g-i\omega\tau}=\frac{1}{1+ig/(\omega\tau)} .$$

For the parabolic band $N=3n/(mv_F^2)$, so $e^2Nv_F^2\tau/3=ne^2\tau/m\equiv\sigma_0$. Therefore

$$\boxed{\;\sigma_L(q,\omega)=\frac{\sigma_0}{1-i\omega\tau}\,\frac{3}{a^2}\,\frac{g}{1+ig/(\omega\tau)}\;}$$

I check this against continuity. The charge density is $-eN\bar\phi$, so $\partial_t\rho+\partial_xj=0$ demands $j=-eN\omega\bar\phi/q$. Substituting $\bar\phi$ and $q=as/l$ gives the same $\sigma_L$.

Had I relaxed towards the uniform equilibrium, I would have set $\bar\phi=0$ in the collision term. The bracket containing $\bar\phi$ would then reduce to $eEl/a$, leaving

$$\sigma_{\rm u}=\frac{\sigma_0}{1-i\omega\tau}\,\frac{3g}{a^2}.$$

The denominator $1+ig/(\omega\tau)$ is thus the whole effect of number conservation.

## Limits

**Uniform field.** As $a\to0$, $\arctan a=a-a^3/3+O(a^5)$ gives $g=a^2/3+O(a^4)$. For $q\to0$ at fixed $\omega$ the result becomes the Drude form $\sigma_0/(1-i\omega\tau)$.

**Diffusive regime.** Let $ql\ll1$ and $\omega\tau\ll1$. Then $s\to1$, $3g/a^2\to1$, and

$$\frac{g}{\omega\tau}\to\frac{q^2l^2}{3\omega\tau}=\frac{Dq^2}{\omega},\qquad D=\frac{v_F^2\tau}{3},$$

so that

$$\sigma_L\simeq\frac{\sigma_0}{1+iDq^2/\omega} .$$

The ratio $R=Dq^2/\omega$ need not be small. If $g/(\omega\tau)=R(1+\delta)$, the relative change of the denominator is at most $R|\delta|/|1+iR|\le|\delta|$, which is small for every $R$.

**The pole.** With $E=0$ the density condition permits $\bar\phi\ne0$ if $g=i\omega\tau$. I try $\omega=-i\kappa$ with $0<\kappa\tau<1$, which makes $s=1-\kappa\tau$ and $a$ real and positive. The condition $g=\kappa\tau$ becomes $\arctan a=as=ql$. For $0<ql<\pi/2$ it gives $a=\tan(ql)$ and hence

$$\kappa=\frac{1-ql\cot(ql)}{\tau}.$$

Since $x\cot x=1-x^2/3+O(x^4)$, $\kappa\to Dq^2$ for $ql\ll1$: with the total field held at zero, a density ripple decays diffusively.

**Static limit.** Now I keep $q$ fixed, with any value of $ql$, and let $\omega\to0$. The denominator tends to $ig/(\omega\tau)$, $g$ cancels, and

$$\sigma_L\to-\frac{3i\omega\tau\,\sigma_0}{q^2l^2}=-\frac{i\omega e^2N}{q^2}.$$

With a background permittivity $\epsilon_b$, the longitudinal dielectric function is

$$\epsilon_L=\epsilon_b+\frac{i\sigma_L}{\epsilon_0\omega}\;\to\;\epsilon_b\left(1+\frac{k_{TF}^2}{q^2}\right),\qquad k_{TF}^2=\frac{e^2N}{\epsilon_0\epsilon_b}.$$

This is Thomas–Fermi screening. The kinetic equation shows why: for $E=-iqV$ the static density condition gives $\bar\phi=ieE/q=eV$, and then $\phi=\bar\phi$ for every direction. The electrochemical potential shift $\bar\phi-eV$ vanishes and no current flows.

## Illustration: a model of Sn-doped In₂O₃ in the infrared

I take $n=$ 10²¹ cm⁻³ and assume a band mass of 0.35 free-electron masses and $\tau=$ 5 fs. The numbers below belong to this model. They give

- $k_F=(3\pi^2n)^{1/3}=$ 3.09 nm⁻¹ and $E_F=$ 1.04 eV,
- $v_F=\hbar k_F/m=$ 1.02 × 10⁶ m/s and $l=$ 5.12 nm,
- $\sigma_0=$ 4.03 × 10⁵ S/m and $D=$ 17.5 cm²/s.

I choose $\hbar\omega=$ 0.1 eV, a vacuum wavelength of 12.4 µm, and a longitudinal field component with $q=$ 0.2 nm⁻¹. Both $q/k_F=$ 0.0646 and $\hbar\omega/E_F=$ 0.0960 are below one tenth. The two parameters of the response are $\omega\tau=$ 0.760 and $ql=$ 1.02, so I need the full formula.

| Expression, divided by $\sigma_0$ | Real part | Imaginary part |
|---|---|---|
| Full $\sigma_L$ | 0.824 | 0.138 |
| Relaxation to uniform equilibrium, $\sigma_{\rm u}$ | 0.636 | 0.222 |
| Diffusive form | 0.826 | −0.379 |
| Drude form, $q\to0$ | 0.634 | 0.482 |

At this point number conservation raises the real part of the conductivity from 2.56 × 10⁵ to 3.32 × 10⁵ S/m. The time-averaged power absorbed per volume, $\frac12\mathrm{Re}(\sigma_L)|E|^2$, rises by the same factor, 1.30, at fixed total field. The diffusive form gives the imaginary part the opposite sign to that of the full result.